# Why resonant backscattering from a high-Q ring narrows a diode laser: a numerical check

```python
"""Self-injection locking of a diode laser to a backscattering ring.

Result under test: on resonance and at the best path phase, the free-running
frequency changes are divided by
    K = 1 + f*sqrt(1+alpha^2)*tau_g,    f = kappa_d*T*|R0|,
    |R0| = 2*eta*beta/(1+beta^2),       tau_g = 4/(kappa*(1+beta^2)),
and the white-noise linewidth is divided by K^2.
kappa: loaded energy decay rate of the ring; eta: external fraction of it;
g: backscatter coupling rate; beta = 2g/kappa; T: power transmission per pass
between laser and bus; kappa_d = (1-r^2)/(r*tau_d): facet feedback rate;
alpha: linewidth enhancement factor. Fields vary as exp(+i*omega*t).
Internal units: time in ns, angular rates in 1/ns.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq, minimize_scalar

# ---------- rough typical parameters: InP diode and silicon nitride ring ----
wavelength = 1550e-9            # m
q_loaded = 2.0e6
eta = 0.5
g_MHz = 2.5                     # g / 2 pi
fsr = 50.0                      # GHz, ring free spectral range
alpha = 3.0
facet_R = 0.30
diode_length, diode_ng = 500e-6, 3.6
T = 0.30
path_length, ring_ng = 2e-3, 2.1
relax_GHz, gamma = 5.0, 8.0     # relaxation oscillation and damping (1/ns)
free_linewidth_kHz = 1000.0
laser_mW = 10.0

nu = const.c / wavelength                       # Hz
kappa = 2*np.pi*nu*1e-9 / q_loaded
half = kappa/2
g = 2*np.pi*g_MHz*1e-3
beta = 2*g/kappa
r = np.sqrt(facet_R)
tau_d = 2*diode_ng*diode_length/const.c*1e9
kappa_d = (1-r**2)/(r*tau_d)
tau_path = 2*ring_ng*path_length/const.c*1e9
omega_r = 2*np.pi*relax_GHz
root = np.sqrt(1+alpha**2)
psi = np.arctan(alpha)

# ---------- derived formulas ------------------------------------------------
def mode_reflection(x):
    return -2j*eta*beta/((1+1j*x)**2 + beta**2)

R0 = 2*eta*beta/(1+beta**2)
tau_g = 4/(kappa*(1+beta**2))
f = kappa_d*T*R0
K = 1 + f*root*tau_g

# ---------- ring from round trips: coupler plus point scatterer -------------
def ring_reflection(delta, k_ext=eta*kappa, k_int=(1-eta)*kappa, g_s=g):
    trip = 1/fsr
    k = np.sqrt(k_ext*trip)
    t = np.sqrt(1-k**2)
    half_trip = np.exp(-(k_int/2 + 1j*delta)*trip/2)
    rs = g_s*trip
    ts = np.sqrt(1-rs**2)
    m = t*half_trip**2
    matrix = np.array([[1-m*ts, -1j*m*rs], [-1j*m*rs, 1-m*ts]])
    ccw = np.linalg.solve(matrix, np.array([1j*k, 0]))[1]
    return 1j*k*ccw/t

xs = np.linspace(-3, 3, 61)
round_trip = np.array([ring_reflection(x*half) for x in xs])
ring_error = np.max(np.abs(round_trip-mode_reflection(xs)))/R0
assert ring_error < 0.015       # mode theory neglects terms of order kappa/FSR
dh = 1e-3*kappa
delay_numeric = -np.angle(ring_reflection(dh)/ring_reflection(-dh))/(2*dh)
assert abs(delay_numeric/tau_g-1) < 0.02

# ---------- laser frequency from the full compound-facet condition ----------
def free_frequency(delta, reflect, trans, offset=0.0):
    turn = np.exp(1j*(psi+offset-np.angle(reflect(0.0))))
    gam = trans*turn*reflect(delta)
    log_ratio = np.log((r+gam)/(r*(1+r*gam)))
    return delta - np.imag((1-1j*alpha)*log_ratio)/tau_d

def K_cavity(reflect, trans, offset=0.0):
    return (free_frequency(dh, reflect, trans, offset)
            - free_frequency(-dh, reflect, trans, offset))/(2*dh)

K_full = K_cavity(ring_reflection, T)
assert abs(K_full/K-1) < 0.05   # finite feedback strength
weak = 1e-3
gain_weak = K_cavity(ring_reflection, weak)-1
assert abs(gain_weak/((K-1)*weak/T)-1) < 0.015
for angle in (np.pi/3, np.pi):  # cosine law for a wrong path phase
    ratio = (K_cavity(ring_reflection, weak, angle)-1)/gain_weak
    assert abs(ratio-np.cos(angle)) < 0.01
def mirror(delta):
    return R0*np.exp(-1j*delta*tau_path)
K_mirror = K_cavity(mirror, T)
assert abs((K_mirror-1)/(f*root*tau_path)-1) < 0.05

# doubling Q at fixed g and eta; best backscatter at fixed kappa
def high_q(delta):
    return ring_reflection(delta, eta*kappa/2, (1-eta)*kappa/2)
q_ratio = (K_cavity(high_q, weak)-1)/gain_weak
assert abs(q_ratio/4-1) < 0.04
def minus_gain(b):
    return -(K_cavity(lambda d: ring_reflection(d, g_s=b*half), weak)-1)
best_beta = minimize_scalar(minus_gain, bounds=(0.1, 1.5), method="bounded").x
assert abs(best_beta*np.sqrt(3)-1) < 0.02

# static locking range from the turning points of the tuning curve
scan = np.array([free_frequency(x*half, ring_reflection, T)
                 for x in np.linspace(-1.5, 1.5, 1201)])
lock_half = (scan.max()-scan.min())/2
lock_formula = 3*np.sqrt(3)/8*f*root + half/np.sqrt(3)
assert abs(lock_half/lock_formula-1) < 0.05

# ---------- nonlinear dynamics: field, carriers and both ring modes ---------
k_ext = eta*kappa
path_turn = np.exp(1j*(psi+np.pi/2))    # R at resonance has phase -pi/2

def rhs(y, detuning, scale):
    E, a, b = y[0]+1j*y[1], y[3]+1j*y[4], y[5]+1j*y[6]
    n = y[2]                            # half of the excess gain
    back = -np.sqrt(k_ext)*b
    dE = (1j*detuning+(1+1j*alpha)*n)*E + scale*kappa_d*T*path_turn*back
    dn = -gamma*n - omega_r**2/2*(abs(E)**2-1)
    da = -half*a + 1j*g*b + np.sqrt(k_ext)*E
    db = -half*b + 1j*g*a
    return np.array([dE.real, dE.imag, dn, da.real, da.imag, db.real, db.imag])

def steady(scale):
    n = -scale*f*np.cos(psi)
    E = np.sqrt(1-2*gamma*n/omega_r**2)
    a = np.sqrt(k_ext)*E*half/(half**2+g**2)
    b = 1j*g*a/half
    return np.array([E, 0, n, a, 0, b.real, b.imag])

def jacobian(scale):
    y = steady(scale)
    assert np.max(np.abs(rhs(y, 0, scale))) < 1e-9
    step = 0.1                          # exact for quadratic equations
    cols = [(rhs(y+step*e, 0, scale)-rhs(y-step*e, 0, scale))/(2*step)
            for e in np.eye(7)]
    return np.array(cols).T, y[0]

# a step of the free-running frequency, followed in time
step_GHz = 0.1
sol = solve_ivp(lambda t, y: rhs(y, 2*np.pi*step_GHz, 1.0), (0, 60),
                steady(1.0), method="DOP853", rtol=1e-8, atol=1e-10,
                t_eval=[50, 60])
field = sol.y[0]+1j*sol.y[1]
moved_GHz = np.angle(field[1]/field[0])/(2*np.pi*10)
assert sol.success and abs(step_GHz/moved_GHz/K-1) < 0.02

# noise response to in-phase and quadrature forces
def response(offset_GHz, scale):
    J, E0 = jacobian(scale)
    w = 2*np.pi*offset_GHz
    force = np.zeros((7, 2))
    force[0, 0] = force[1, 1] = E0
    y = np.linalg.solve(1j*w*np.eye(7)-J, force)
    return 1j*w*y[1]/E0

def suppression(offset_GHz):
    free, locked = response(offset_GHz, 0.0), response(offset_GHz, 1.0)
    return np.sum(abs(free)**2)/np.sum(abs(locked)**2)

low = response(1e-4, 1.0)
assert abs(low[1]*K-1) < 0.01 and abs(low[0]*K/alpha+1) < 0.01
supp_low = suppression(1e-4)
assert abs(supp_low/K**2-1) < 0.01

def loop(w):                            # frequency-dependent K
    H = (1+beta**2)/((1+1j*w/half)**2+beta**2)
    return 1+f*root*(1-H)/(1j*w)
supp_50, supp_500 = suppression(0.05), suppression(0.5)
# tolerance: the formula takes the relaxation frequency as very high
assert abs(supp_50/abs(loop(2*np.pi*0.05))**2-1) < 0.15
assert supp_500 < supp_50 < supp_low

# stability: drop the neutral phase mode, look at the fastest growth
def growth(scale):
    ev = np.linalg.eigvals(jacobian(scale)[0])
    ev = ev[np.argsort(abs(ev))]
    assert abs(ev[0]) < 1e-6
    return ev[1:].real.max()
assert growth(1.0) < 0
f_limit = f*brentq(growth, 1.0, 5.0)
f_limit_formula = gamma*root/(alpha**2-1)
assert abs(f_limit/f_limit_formula-1) < 0.10
K_limit = 1+f_limit*root*tau_g

# ---------- sizes of neglected effects --------------------------------------
w = np.logspace(-3, 4, 20001)
excess = 1/(w*abs(loop(w)))**2 - 1/(K*w)**2
pedestal = 2*np.pi*free_linewidth_kHz*1e-6/np.pi*trapezoid(excess, w)

loss_rate = np.log(1/facet_R**2)/tau_d
threshold_drop = 2*f*np.cos(psi)/loss_rate

core_area = 1.5e-12             # m^2, rough
heat_capacity = 2.1e6           # J/(m^3 K), rough
dn_dT, n2 = 2.5e-5, 2.4e-19     # 1/K and m^2/W, rough
temperature = 300.0
volume = core_area*const.c/(ring_ng*fsr*1e9)
rms_T = np.sqrt(const.k*temperature**2/(heat_capacity*volume))
ring_GHz_per_K = nu*dn_dT/ring_ng*1e-9
jitter_kHz = ring_GHz_per_K*1e6*rms_T

bus_W = T*laser_mW*1e-3
energy = 4*eta*bus_W/(kappa*1e9)
intensity = energy*const.c/ring_ng/volume
kerr_MHz = nu*n2*intensity/ring_ng*1e-6
s = kerr_MHz*1e-3*2*np.pi/half  # counter-propagating mode shifts by 2s
def slope(shift_a, shift_b):
    def R(x):
        return 1/((1+1j*(x-shift_a))*(1+1j*(x-shift_b))+beta**2)
    mid, h = (shift_a+shift_b)/2, 1e-4
    return abs(R(mid))*np.imag((R(mid-h)-R(mid+h))/R(mid))/(2*h)
kerr_change = slope(s, 2*s)/slope(0, 0)-1

diode_nm_per_K = 0.1            # rough
diode_GHz_per_K = const.c/wavelength**2*diode_nm_per_K*1e-9*1e-9
lock_GHz = lock_half/(2*np.pi)

# ---------- output ----------------------------------------------------------
print(f"wavelength: {wavelength*1e9:.0f} nm; loaded Q: {q_loaded:.1e}")
print(f"external fraction eta: {eta}; g/2pi: {g_MHz} MHz")
print(f"ring FSR: {fsr:.0f} GHz; alpha: {alpha}")
print(f"diode length: {diode_length*1e6:.0f} um; group index: {diode_ng}")
print(f"facet power reflectivity: {facet_R}; T per pass: {T}")
print(f"path one way: {path_length*1e3:.0f} mm; group index: {ring_ng}")
print(f"relaxation frequency: {relax_GHz} GHz; damping: {gamma} 1/ns")
print(f"ring linewidth kappa/2pi: {kappa/(2*np.pi)*1e3:.1f} MHz")
print(f"kappa: {kappa:.4f} 1/ns; beta: {beta:.4f}")
print(f"diode round trip tau_d: {tau_d*1e3:.2f} ps")
print(f"facet feedback rate kappa_d: {kappa_d:.1f} 1/ns")
print(f"ring amplitude reflection R0: {R0:.4f}; power: {R0**2:.5f}")
print(f"returned amplitude T*R0: {T*R0:.5f}")
print(f"feedback rate f: {f:.3f} 1/ns; sqrt(1+alpha^2): {root:.3f}")
print(f"best feedback phase arctan(alpha): {np.degrees(psi):.1f} deg")
print(f"ring delay tau_g: {tau_g:.3f} ns; round-trip model: {delay_numeric:.3f} ns")
print(f"largest ring-model difference / R0: {ring_error:.4f}")
print(f"stabilisation factor K: {K:.2f}; K^2: {K**2:.0f}")
print(f"K from full compound cavity: {K_full:.2f}")
print(f"path delay: {tau_path*1e3:.1f} ps; K of plain mirror: {K_mirror:.3f}")
print(f"free step: {step_GHz*1e3:.0f} MHz; locked step: {moved_GHz*1e3:.3f} MHz")
print(f"K from time-domain step: {step_GHz/moved_GHz:.2f}")
print(f"free linewidth: {free_linewidth_kHz:.0f} kHz")
print(f"locked white-noise linewidth: {free_linewidth_kHz/K**2:.3f} kHz")
print(f"noise power suppression at 0.1 MHz: {supp_low:.0f}")
print(f"noise power suppression at 50 MHz: {supp_50:.0f}")
print(f"noise power suppression at 500 MHz: {supp_500:.2f}")
print(f"growth factor of K-1 when Q doubles: {q_ratio:.3f}")
print(f"beta of largest K at fixed kappa: {best_beta:.3f}")
print(f"static locking half-range: {lock_GHz:.3f} GHz")
print(f"locking half-range by formula: {lock_formula/(2*np.pi):.3f} GHz")
print(f"stability limit of f: {f_limit:.2f} 1/ns")
print(f"stability limit by formula: {f_limit_formula:.2f} 1/ns")
print(f"K at the stability limit: {K_limit:.1f}")
print(f"threshold gain drop: {threshold_drop*100:.2f} %")
print(f"fast-noise phase variance without relaxation-oscillation sidebands: {pedestal:.2e} rad^2")
print(f"core area: {core_area*1e12:.1f} um^2; volume: {volume*1e18:.0f} um^3")
print(f"heat capacity: {heat_capacity*1e-6:.1f} J/(cm^3 K); T: {temperature:.0f} K")
print(f"dn/dT: {dn_dT:.1e} 1/K; n2: {n2:.1e} m^2/W")
print(f"rms ring temperature noise: {rms_T*1e6:.1f} uK")
print(f"ring tuning: {ring_GHz_per_K:.2f} GHz/K")
print(f"rms thermorefractive jitter: {jitter_kHz:.1f} kHz")
print(f"Gaussian width if all jitter is slow: {np.sqrt(8*np.log(2))*jitter_kHz:.0f} kHz")
print(f"laser power: {laser_mW:.0f} mW; bus power: {bus_W*1e3:.1f} mW")
print(f"Kerr shift: {kerr_MHz:.1f} MHz; ring half-width: {half/(2*np.pi)*1e3:.1f} MHz")
print(f"change of K-1 by frozen Kerr splitting: {kerr_change*100:.2f} %")
print(f"diode tuning: {diode_nm_per_K} nm/K = {diode_GHz_per_K:.1f} GHz/K")
print(f"diode temperature range that holds an existing lock (K falls towards its edges): +/-{lock_GHz/diode_GHz_per_K*1e3:.0f} mK")
print("verified")
```

Printed output:

```
wavelength: 1550 nm; loaded Q: 2.0e+06
external fraction eta: 0.5; g/2pi: 2.5 MHz
ring FSR: 50 GHz; alpha: 3.0
diode length: 500 um; group index: 3.6
facet power reflectivity: 0.3; T per pass: 0.3
path one way: 2 mm; group index: 2.1
relaxation frequency: 5.0 GHz; damping: 8.0 1/ns
ring linewidth kappa/2pi: 96.7 MHz
kappa: 0.6076 1/ns; beta: 0.0517
diode round trip tau_d: 12.01 ps
facet feedback rate kappa_d: 106.4 1/ns
ring amplitude reflection R0: 0.0516; power: 0.00266
returned amplitude T*R0: 0.01547
feedback rate f: 1.646 1/ns; sqrt(1+alpha^2): 3.162
best feedback phase arctan(alpha): 71.6 deg
ring delay tau_g: 6.565 ns; round-trip model: 6.555 ns
largest ring-model difference / R0: 0.0012
stabilisation factor K: 35.18; K^2: 1238
K from full compound cavity: 34.70
path delay: 28.0 ps; K of plain mirror: 1.144
free step: 100 MHz; locked step: 2.862 MHz
K from time-domain step: 34.95
free linewidth: 1000 kHz
locked white-noise linewidth: 0.808 kHz
noise power suppression at 0.1 MHz: 1238
noise power suppression at 50 MHz: 365
noise power suppression at 500 MHz: 3.77
growth factor of K-1 when Q doubles: 3.940
beta of largest K at fixed kappa: 0.578
static locking half-range: 0.565 GHz
locking half-range by formula: 0.566 GHz
stability limit of f: 3.24 1/ns
stability limit by formula: 3.16 1/ns
K at the stability limit: 68.2
threshold gain drop: 0.52 %
fast-noise phase variance without relaxation-oscillation sidebands: 5.67e-04 rad^2
core area: 1.5 um^2; volume: 4283 um^3
heat capacity: 2.1 J/(cm^3 K); T: 300 K
dn/dT: 2.5e-05 1/K; n2: 2.4e-19 m^2/W
rms ring temperature noise: 11.8 uK
ring tuning: 2.30 GHz/K
rms thermorefractive jitter: 27.1 kHz
Gaussian width if all jitter is slow: 64 kHz
laser power: 10 mW; bus power: 3.0 mW
Kerr shift: 7.3 MHz; ring half-width: 48.4 MHz
change of K-1 by frozen Kerr splitting: -1.12 %
diode tuning: 0.1 nm/K = 12.5 GHz/K
diode temperature range that holds an existing lock (K falls towards its edges): +/-45 mK
verified
```
